Equilibrium Fermi Level by Bisection on Carrier and Defect Charge

**Definitions and conventions**

The Fermi energy E_F is measured from the valence band edge, in eV. T is the temperature, kT the thermal energy in eV, E_g the gap, and e the positive elementary charge. Densities are in cm⁻³, and the net charge density Q is counted in units of e.

A first-principles calculation supplies the formation energy of a defect in charge state q:

E_f(q, E_F) = E_tot(defect, q) − E_tot(host) − Σ_a m_a μ_a + q(E_V + E_F) + E_corr

Here m_a atoms of species a, with chemical potential μ_a, are added to the host (m_a is negative for removal), E_V is the valence edge on the energy scale of the calculation, and E_corr corrects for the finite charged cell. A defect of charge +q has given q electrons to a reservoir at the Fermi energy, hence the term +qE_F. At fixed T, μ_a and band edges,

E_f(q, E_F) = E_q + qE_F.   (1)

If vibrational entropy matters, E_q is a free energy. A transition level is the Fermi energy at which two charge states have equal formation energy. Setting E_+ + E_F = E_0 and E_0 = E_− − E_F gives

E(+/0) = E_0 − E_+,   E(0/−) = E_− − E_0.

Defects are grouped into classes s of N_s independent centres per volume. State i of a centre has charge q_i, energy E_i and degeneracy g_i. There are two kinds of class.

- Reservoir class: the defect exchanges atoms with a reservoir. The centres are lattice sites, and the perfect host site (q = 0, E = 0, g = 1) is one of the states.
- Frozen class: the total number of defects is fixed and only their charge can change. The centres are the defects themselves, with no host state.

The quantity to be brought to zero is

Q(E_F) = p − n + Σ_s N_s ⟨q⟩_s,   (2)

where n and p are the electron and hole densities. Shallow dopants enter as frozen classes.

**Occupation of the charge states**

For independent centres, the Boltzmann weight and probability of state i are

w_i = g_i exp[−(E_i + q_i E_F)/kT],   P_i = w_i/z,   z = Σ_j w_j.   (3)

For a reservoir class with all defect weights much smaller than one, z ≈ 1 and the density of state i is N w_i, the dilute formula. The full form also respects the finite number of sites. For a frozen class, a common shift of all E_i cancels in P_i, so only energy differences matter: the transition levels and, where several states share one charge, their splittings. The degeneracies matter as well.

Both forms were tested by listing all 1024 configurations of a five-site lattice whose sites are empty or hold a defect of charge +1, 0 or −1, at 1200 K and E_F = 0.45 eV. The mean charge agreed with (3) to 10⁻¹². Keeping only the configurations with two defects reproduced the frozen form equally well.

**Why the charge decreases**

Differentiating (3) gives dw_i/dE_F = −(q_i/kT) w_i. Summing over states,

dz/dE_F = −(1/kT) Σ_i q_i w_i = −z⟨q⟩/kT.

The quotient rule applied to ⟨q⟩ = Σ_i q_i w_i / z then yields

d⟨q⟩/dE_F = (1/z) Σ_i q_i dw_i/dE_F − (1/z²)(dz/dE_F) Σ_i q_i w_i
= −⟨q²⟩/kT + ⟨q⟩²/kT
= −Var(q)/kT ≤ 0.   (4)

A variance cannot be negative, whatever the order of the levels. The density of one particular charge state may rise and then fall, but the mean charge of the class never rises.

For a centre with one level, between charges +1 and 0, Var(q) = P(1 − P), which is at most 1/4. The steepest slope is therefore 1/(4kT). In a negative-U centre, where E(0/−) lies below E(+/0), the neutral state never has the lowest formation energy. If the two levels are many kT apart, the charge passes almost directly from +1 to −1. Where these two are equally likely, ⟨q⟩ = 0 and Var(q) = 1 − P_0, so the slope approaches 1/kT when P_0 is small. With E(+/0) = 0.7 eV, E(0/−) = 0.3 eV and g_0 = 2 at 300 K, the computed maximum of −kT d⟨q⟩/dE_F is 0.9996. Negative U makes the decrease steeper and does not spoil it.

For the carriers let f(E) = 1/(1 + exp[(E − E_F)/kT]), with densities of states D_c and D_v:

n = ∫ D_c f dE,   p = ∫ D_v (1 − f) dE.

Since ∂f/∂E_F = f(1 − f)/kT, which is positive,

d(p − n)/dE_F = −(1/kT) ∫ (D_c + D_v) f(1 − f) dE < 0.   (5)

Adding (4) and (5) gives

dQ/dE_F = −(1/kT) [ ∫ (D_c + D_v) f(1 − f) dE + Σ_s N_s Var_s(q) ] < 0.   (6)

The carriers make the inequality strict even where every defect is locked in one charge state.

Equation (6) was tested on twelve random models at 1200 K with a gap of 0.8 eV. Each had three classes with charges from −3 to +3 and densities between 10¹⁸ and 10²¹ cm⁻³. Q fell between all neighbouring points of a 150-point grid from −0.5 to 1.3 eV, and central differences matched (6) to a relative 10⁻⁵.

**Existence of one root**

The defect charge in (2) cannot exceed B = Σ_s N_s max|q_i| in magnitude. With parabolic bands, p grows without limit and n vanishes as E_F → −∞, so Q becomes positive. As E_F → +∞ the roles are exchanged and Q becomes negative. Q is continuous, so it has a zero, and since it decreases strictly it has no second one. Real bands are parabolic only near their edges, so the root is physically useful only if it lies where the band model holds.

**What the proof requires**

Suppose the energies E_i themselves depend on E_F, for example because carriers screen the defects. Then dw_i/dE_F = −(w_i/kT)(q_i + dE_i/dE_F), and the steps that led to (4) give

d⟨q⟩/dE_F = −(1/kT) [ Var(q) + Cov(q, dE/dE_F) ].

The covariance can have either sign, so monotonicity must then be shown anew. One safe arrangement is to hold the interaction energies fixed during each bisection and update them in an outer loop. Each inner problem then satisfies (6), although convergence of the outer loop is a separate question.

**Carrier integrals**

For a parabolic band of density-of-states mass m,

D(E) = (1/2π²)(2m/ħ²)^(3/2) √E,

with E measured into the band. Substituting E = x kT gives

n = N_c F(η),   η = (E_F − E_g)/kT,
F(η) = (2/√π) ∫₀^∞ √x / (1 + exp(x − η)) dx,
N_c = 2(2πm kT/h²)^(3/2).

The prefactors agree because (1/2π²)(2mkT/ħ²)^(3/2)(√π/2) = (1/4π^(3/2))(2mkT/ħ²)^(3/2), which is N_c written with ħ = h/2π. For holes, p = N_v F(−E_F/kT). When η is well below zero, F(η) ≈ exp(η), the Boltzmann limit.

The square root at x = 0 harms simple quadrature. Setting x = u², with dx = 2u du, removes it:

F(η) = (4/√π) ∫₀^∞ u² / (1 + exp(u² − η)) du.

The integrand is now smooth and even in u, so its odd derivatives vanish at u = 0 and the trapezoidal rule has no power-law endpoint error there. With step 0.05 up to u = 14, it agreed with adaptive quadrature of the original integral to a relative 10⁻⁸ at η = −30, −4, 0, 5 and 30.

**Algorithm**

  function charge(E_F):
    total = N_v F(−E_F/kT) − N_c F((E_F − E_g)/kT)
    for each class (N, q, E, g):
      L_i = ln g_i − (E_i + q_i E_F)/kT
      w_i = exp(L_i − max L)
      total = total + N · Σ q_i w_i / Σ w_i
    return total

  choose lo, hi with charge(lo) > 0 > charge(hi)
  while hi − lo > tol:
    mid = (lo + hi)/2
    if charge(mid) > 0: lo = mid
    else: hi = mid
  return (lo + hi)/2

If the first bracket fails, move the offending end outward. The existence argument guarantees that this ends, provided the u grid still covers the filled part of the band.

Let W be the initial width. The k-th midpoint is the centre of an interval of width W/2^(k−1) that contains the root, so its error is at most W/2^k. The loop ends after ceil(log₂(W/tol)) steps, and the returned centre is within tol/2 of the root in exact arithmetic.

With M defect states in all and G quadrature points per band, the cost is of order (M + 2G) log₂(W/tol) exponentials. Here G = 280 and about 35 steps are needed, or some 20,000 exponentials.

**Stability and a silent failure**

Subtracting max L prevents overflow and leaves the ratios in (3) unchanged. The density of a rare defect should be summed from its own P_i, because 1 − P_host loses digits.

A deeper limit is cancellation in Q. Let S be the sum of the absolute charge densities and u_m ≈ 2.2 × 10⁻¹⁶ the relative spacing of double-precision numbers. Rounding in the sum alone makes the computed Q uncertain by about u_m S, which moves the root by about

δE ≈ u_m S / |dQ/dE_F|.   (7)

For non-degenerate carriers and dilute reservoir defects, |dQ/dE_F| = (n + p + Σ q²c)/kT, where c is the density of each charge state. Since q² ≥ |q| for integers, this is at least S/kT, and this part of the error is at most about u_m kT. Rounding of E_F and of the exponents adds an error of order u_m times the energies themselves, about 10⁻¹⁶ eV for energies near 1 eV, which is larger but still negligible. Frozen, fully ionized defects are different: they add to S but hardly to the slope.

Take a 9 eV gap, in the regime of SiO₂, at 300 K, with the band masses of the silicon example below. Let 10¹⁵ cm⁻³ donors have their level at 8 eV and equally many acceptors theirs at 2 eV, both with neutral degeneracy 2. Near mid-gap the ionized charges cancel and the small neutral fractions decide the balance:

Q ≈ 2N exp[(2 − E_F)/kT] − 2N exp[(E_F − 8)/kT].

Its zero is at E_F = (2 + 8)/2 = 5 eV. There n is smaller than the density of neutral donors by a factor (N_c/2N) exp(−1 eV/kT), about 2 × 10⁻¹³, so carriers do not matter.

In double precision a neutral fraction below u_m/2 is lost when added to one. This happens when E_F is farther from the level than kT ln(4/u_m) ≈ 0.97 eV. Between about 2.97 and 7.03 eV the computed Q is therefore exactly zero; a scan in steps of 0.01 eV found a plateau of 4.07 eV. The loop treats zero as "not positive", moves hi down to the lower edge, and returns 2.968 eV. With 120 digits the same bisection returns 5.000 eV. The wrong value depends on the order of summation: if p − n is added after the defect charges, only the carriers survive on the plateau and the loop returns 4.50 eV. The failure, and the root at 5 eV itself, need exactly equal donor and acceptor densities. A donor excess of one part in 10⁹ moves the root to 7.446 eV and an excess of 1 % to 7.863 eV, and double precision finds both.

Equation (7) exposes the fault if the slope is taken from the variance formula, which retains the tiny probabilities. At the false root u_m S ≈ 0.44 cm⁻³ and the slope is about 4 cm⁻³ per eV, so δE ≈ 0.1 eV, far above any sensible tolerance. This is a warning and not an error bound: the actual error is 2.03 eV, because the slope falls further between the false root and the true one and the linear estimate (7) fails. The remedy is higher precision, or cancelling the fixed integer charges algebraically before evaluation.

**Worked example: gold in n-type silicon**

The inputs are rough typical values, not results of a calculation made here. Silicon has 5.0 × 10²² sites per cm³ and density-of-states masses of 1.08 (electrons) and 1.15 (holes) electron masses. Phosphorus is frozen at 1.0 × 10¹⁵ cm⁻³, with its level 0.045 eV below the conduction edge. Substitutional gold has charges +1, 0 and −1 with degeneracies 1, 2 and 1, and levels at 0.31 and 0.51 of the gap. Its neutral formation free energy, relative to the gold source, is 1.70 eV.

*Equilibration at 1200 K.* Here kT = 0.1034 eV, E_g = 0.799 eV and the gold levels lie at 0.248 and 0.408 eV. Bisection gives E_F = 0.404 eV. Carriers dominate, with n and p both near 4.92 × 10¹⁸ cm⁻³, so the intrinsic Boltzmann estimate E_g/2 + (kT/2) ln(N_v/N_c) = 0.3995 + 0.0049 eV gives the same value. The gold densities follow from the dilute formula:

[Au⁰] = 5.0 × 10²² × 2 × exp(−1.70/0.1034) = 7.25 × 10¹⁵ cm⁻³
[Au⁻] = [Au⁰] × ½ exp[(0.4044 − 0.4075)/0.1034] = 3.52 × 10¹⁵ cm⁻³
[Au⁺] = [Au⁰] × ½ exp[(0.2477 − 0.4044)/0.1034] = 0.80 × 10¹⁵ cm⁻³

The total is 1.16 × 10¹⁶ cm⁻³. It fills 2.3 × 10⁻⁷ of the sites, so the dilute limit holds.

*Frozen gold at 300 K.* Now kT = 0.02585 eV, E_g = 1.1245 eV and the gold levels are at 0.349 and 0.574 eV. The bracket from −1 to 2.1245 eV has W = 3.1245 eV. For tol = 10⁻¹⁰ eV, log₂(W/tol) = 34.9, and 35 steps are taken. The first midpoint, 0.562 eV, has Q = −1.8 × 10¹⁵ cm⁻³ and becomes hi. The next four midpoints have positive Q and raise lo to 0.465 eV. The sixth, 0.513 eV, is 0.017 eV from the final root, inside its bound W/64 = 0.049 eV.

The result is E_F = 0.5306 eV. As an independent test, Boltzmann carriers turn neutrality into a fifth-degree polynomial in exp[(E_F − E_g/2)/kT]. Isolating its roots in rational arithmetic gave one positive root, at the same E_F to all six printed decimals.

The value has a simple origin. Gold outnumbers phosphorus, and nearly every phosphorus electron sits on a gold acceptor. Neglecting carriers, Au⁺ and neutral phosphorus, the charged gold fraction is r = [P]/[Au] = 0.0865. From (3), r/(1 − r) = (1/g_0) exp[(E_F − E(0/−))/kT], hence

E_F ≈ E(0/−) + kT ln[g_0 r/(1 − r)]
= 0.5735 + 0.02585 × ln(0.189) = 0.5305 eV.

The remaining 0.14 meV comes almost entirely from the Au⁺ fraction of 4 × 10⁻⁴. The formula holds only for intermediate r. For small r, Au⁺ is no longer negligible and E_F levels off near 0.461 eV, midway between the two gold levels: at the same gold density and r = 10⁻³ the root is 0.463 eV, against 0.413 eV from the formula. Close to r = 1 the electrons not held on gold matter: at r = 0.9999 the root is 0.756 eV, against 0.830 eV. For r > 1 gold cannot hold all the electrons, and E_F rises toward its gold-free value.

Without gold, E_F = 0.860 eV and n = 1.0 × 10¹⁵ cm⁻³. With it, n = 3.0 × 10⁹ and p = 3.8 × 10¹⁰ cm⁻³: the model wafer is highly compensated and weakly p-type.

**Screening and interfaces**

Bulk neutrality fails near an Si/SiO₂ interface, and (6) gives the relevant length. A potential φ lowers electron energies by eφ, so the local distance from valence edge to Fermi level becomes E_F + eφ. With ε_s the permittivity and the slope taken per volt, Poisson's equation for small φ is

ε_s φ″ = −eQ(E_F + eφ) ≈ e|dQ/dE_F| φ,

so φ decays over λ = √(ε_s/(e|dQ/dE_F|)). For the frozen wafer, Var(q) = 0.0873 − 0.0865² = 0.0798, and the slope is 1.156 × 10¹⁶ × 0.0798/0.02585 = 3.57 × 10¹⁶ cm⁻³ per eV. With relative permittivity 11.7, λ = 135 nm. A numerical solution of the nonlinear equation with a surface potential of 0.1 mV decayed over the same length. For such small potentials the computed E_F applies several λ from the interface. Band bending much larger than kT/e requires the nonlinear equation, and λ itself assumes that gold has time to change charge.

In the exactly compensated 9 eV model the slope at the true root is so small that λ exceeds any film thickness. This follows from the exact compensation. With relative permittivity 3.9, a 1 % excess of donors gives λ ≈ 750 nm; donors twice as dense as acceptors give about 11 nm at 2 × 10¹⁷ cm⁻³ and 1 nm at 2 × 10¹⁹ cm⁻³. Where λ exceeds the oxide thickness, the Fermi level in the film comes from the electrodes and the electrostatics, not from local neutrality. A high density of partly filled defect levels can make λ smaller than the film and pin the Fermi level locally.

**Reliability of the numbers**

Gold is a real means of shortening carrier lifetime in silicon devices. In this model, gold in excess of the phosphorus also removes nearly all free electrons; the example, with gold at nearly twelve times the phosphorus density, represents such strong compensation. Real wafers also break the assumption that all gold stays substitutional and uniform on cooling. Losing half of it raises E_F from 0.531 to 0.551 eV.

The other changes at 300 K are made one at a time, with the gold total fixed. Moving both gold levels by ±0.1 eV, a plausible first-principles error, moves E_F by ±0.1 eV. The electron density becomes 1.4 × 10¹¹ or 6 × 10⁷ cm⁻³, and the upward shift makes the wafer n-type, so the predicted carrier type is not secure. A neutral degeneracy of 12 instead of 2 raises E_F by kT ln 6 = 0.046 eV. At 400 K, with levels following the gap, E_F = 0.505 eV and n = 1.5 × 10¹² cm⁻³.

Errors in formation energy act through the gold total. Adding 0.1 eV reduces it to 4.4 × 10¹⁵ cm⁻³ and gives E_F = 0.560 eV at 300 K. Adding 0.3 eV leaves 6.4 × 10¹⁴ cm⁻³, less than the phosphorus, and E_F jumps to 0.834 eV. The crossover lies near kT ln([Au]/[P]) = 0.1034 × ln 11.56 ≈ 0.25 eV, with kT taken at 1200 K.

Two further effects at 1200 K are smaller. Holding the gold levels at their 300 K distances from the valence edge lowers the gold total by 13 %. A Debye–Hückel estimate lowers each charged-state energy by e²/(8πε_s λ_D) = 0.024 eV, with λ_D = 2.6 nm, and raises the total by about 10 % at fixed E_F. That estimate is rough, since a sphere of radius λ_D holds fewer than one carrier on average. The numerical output gives these values in full.

Computed values

```
Inputs: masses 1.08, 1.15 m_e; permittivity 11.7
Sites 5.0e+22, phosphorus 1.0e+15 cm^-3
Neutral gold free energy 1.70 eV; P binding 0.045 eV
Gold levels / gap: donor 0.31, acceptor 0.51
Max slope*kT: one level 0.2500, negative-U 0.9996
1200 K: kT 0.10341 eV, gap 0.7990 eV
1200 K: gold levels 0.2477, 0.4075 eV
1200 K: Nc 2.253e+20, Nv 2.476e+20 cm^-3
1200 K: E_F 0.4044 eV
1200 K: n 4.9216e+18, p 4.9234e+18 cm^-3
1200 K: Au+ 7.965e+14, Au0 7.250e+15 cm^-3
1200 K: Au- 3.518e+15, total 1.156e+16 cm^-3
Fraction of sites holding gold 2.31e-07
300 K: kT 0.02585 eV, gap 1.1245 eV
300 K: gold levels 0.3486, 0.5735 eV
300 K: Nc 2.816e+19, Nv 3.095e+19 cm^-3
300 K: bracket -1 to 2.1245 eV, steps 35
  step 1: E_F 0.56226 eV, Q -1.826e+15 cm^-3
  step 2: E_F -0.21887 eV, Q 5.835e+20 cm^-3
  step 3: E_F 0.17169 eV, Q 5.291e+16 cm^-3
  step 4: E_F 0.36698 eV, Q 3.299e+15 cm^-3
  step 5: E_F 0.46462 eV, Q 9.801e+14 cm^-3
  step 6: E_F 0.51344 eV, Q 4.701e+14 cm^-3
300 K: E_F 0.530623 eV; polynomial 0.530623 eV
300 K: positive polynomial roots 1
300 K: P/Au ratio 0.0865, pinning formula 0.530480 eV
300 K: Au+,0,- fractions 3.99e-04, 0.9127, 0.0869
300 K: n 2.970e+09, p 3.772e+10 cm^-3
300 K without gold: E_F 0.8596 eV, n 9.996e+14 cm^-3
300 K: dQ/dE_F -3.570e+16 cm^-3/eV
Screening length 134.6 nm; Poisson 134.6 nm
Levels +0.1 eV: E_F 0.6306 eV, n 1.42e+11 cm^-3
Levels -0.1 eV: E_F 0.4307 eV, n 6.22e+07 cm^-3
Neutral degeneracy 12 instead of 2: E_F 0.5768 eV
Half the gold lost on cooling: E_F 0.5510 eV
Use at 400 K: E_F 0.5046 eV, gap 1.0969 eV, n 1.49e+12 cm^-3
Free energy +0.1 eV: gold 4.40e+15 cm^-3, 300 K E_F 0.5598 eV
Free energy +0.3 eV: gold 6.36e+14 cm^-3, 300 K E_F 0.8335 eV
1200 K, levels kept at 300 K values: gold 1.007e+16 cm^-3
1200 K: Boltzmann n too high by 0.78 %
1200 K: Debye length 2.61 nm, energy shift 0.0236 eV
1200 K: gold total with that shift 1.267e+16 cm^-3
9 eV gap: computed Q is zero over 4.07 eV
9 eV gap: double precision root 2.968 eV
9 eV gap: 120-digit root 5.000 eV
```
